# Adiabatic and Vertical Charge Levels of Defects from Displaced Harmonic Potentials

A deep acceptor trap in a monolayer MoS2 channel holds one extra electron when the Fermi level is high. In equilibrium the atoms around it have had time to settle in either charge state. A photon that ejects the electron, or a fast transfer that delivers one, leaves the atoms where they were. The same defect therefore has one level for equilibrium occupation and two others for fast capture and fast removal. All three follow from total energies of a neutral and a charged cell, and their differences are elastic energies.

## Energies and conventions

Let $E_0(R)$ and $E_-(R)$ be the total energies of the neutral and singly negative defect at nuclear positions $R$, with minima $R_0$ and $R_-$. Both states are taken to be orbitally non-degenerate. Near the minima

$$E_i(R)=E_i(R_i)+\tfrac12 (R-R_i)^TK_i(R-R_i),\qquad i=0,-,$$

where $K_i$ is the force-constant matrix. Define $\Delta R=R_--R_0$. A level $\mu$ is the energy, above the valence edge $E_V$, of an electron reservoir for which the stated transfer costs nothing. The conduction edge lies at $E_C=E_V+E_g$. Nuclear motion is left out at first.

**Adiabatic level.** The negative defect has taken one electron from the reservoir at $E_V+E_F$. Apart from a common reference, the formation energies are $E_0(R_0)$ and $E_-(R_-)-E_V-E_F$. They are equal at

$$\mu_{ad}=E_-(R_-)-E_0(R_0)-E_V .$$

**Vertical capture.** The neutral defect sits at $R_0$ and stays there. Adding and subtracting the relaxed negative energy gives

$$\mu_{cap}=E_-(R_0)-E_0(R_0)-E_V=\mu_{ad}+[E_-(R_0)-E_-(R_-)].$$

Since $R_0-R_-=-\Delta R$ and the energy is quadratic, the bracket is

$$\lambda_-=\tfrac12\Delta R^TK_-\Delta R,\qquad \mu_{cap}=\mu_{ad}+\lambda_- .$$

**Vertical removal.** The negative defect sits at $R_-$, and the neutral state is left there with strain energy:

$$\mu_{rem}=E_-(R_-)-E_0(R_-)-E_V=\mu_{ad}-[E_0(R_-)-E_0(R_0)],$$

$$\lambda_0=\tfrac12\Delta R^TK_0\Delta R,\qquad \mu_{rem}=\mu_{ad}-\lambda_0 .$$

Each offset carries the stiffness of the final charge state, because that state is the one left away from its minimum. Stable minima make both offsets non-negative, so $\mu_{rem}\le\mu_{ad}\le\mu_{cap}$. The splitting is $\lambda_-+\lambda_0$, and the midpoint of the vertical levels is $\mu_{ad}+(\lambda_--\lambda_0)/2$. The midpoint equals the adiabatic level if the two stiffnesses along $\Delta R$ agree. All three levels merge when $\Delta R=0$.

Before any charged-cell correction, the three levels need the valence edge $E_V$ and four total energies: each charge state at each of the two geometries. The bracketed differences do not need the harmonic form, which serves to interpret them or to replace a missing calculation.

## One coordinate, and the force form

With the diagonal mass matrix $M$, define $\Delta Q^2=\Delta R^TM\Delta R$ and follow the straight path $R(Q)=R_0+(Q/\Delta Q)\Delta R$. Inserting this path in the quadratic energies gives

$$E_0=E_0(R_0)+\tfrac12\Omega_0^2Q^2,\qquad E_-=E_-(R_-)+\tfrac12\Omega_-^2(Q-\Delta Q)^2,$$

$$\Omega_i^2=\frac{\Delta R^TK_i\Delta R}{\Delta R^TM\Delta R},\qquad \lambda_i=\tfrac12\Omega_i^2\Delta Q^2=S_i\hbar\Omega_i .$$

The last equality defines the Huang–Rhys factor $S_i$. The masses cancel from $\lambda_i$, as they must in a static energy. $\Omega_i$ is a normal-mode frequency if $K_i\Delta R=\Omega_i^2M\Delta R$; otherwise it is an effective curvature.

If the negative state has not been relaxed, its force at the neutral geometry is

$$F=-K_-(R_0-R_-)=K_-\Delta R .$$

Thus $\Delta R=K_-^{-1}F$ and $\lambda_-=\tfrac12F^TK_-^{-1}F$. In a free cell, a uniform translation $t$ obeys $K_-t=0$, so the inverse is taken in the space without translations. Nothing is lost, because $F^Tt=\Delta R^TK_-t=0$.

The harmonic forms were tested on a planar vacancy model of three atoms. Each atom is tied to two fixed anchors by springs of unit stiffness and length. Charging raises the stiffness of the three mutual springs from 0.5 to 1.0 and shortens them by $\eta$, $0.6\eta$ and $0.3\eta$. Bond lengths depend nonlinearly on positions, so the harmonic result is approximate here. Relative to the energy differences of the numerically relaxed model, the largest error among the two offsets and the force form is 1.12% at $\eta=0.08$ and 0.58% at $\eta=0.04$. This near-halving is expected when a cubic correction follows a quadratic term. Using $K_0$ instead of $K_-$ in the capture offset gives a 42% error at the smaller $\eta$.

## A trap in a monolayer channel

Take $E_g=2.40$ eV, $\mu_{ad}=1.80$ eV, $\hbar\Omega_0=30$ meV, $\hbar\Omega_-=27$ meV and $\Delta Q=0.10$ u$^{1/2}$ nm. These are rough, chosen values for a deep acceptor in monolayer MoS2, not the calculated properties of a particular defect. In SI units $\Delta Q=4.075\times10^{-24}$ kg$^{1/2}$ m and $\Omega_-=4.102\times10^{13}$ rad/s, so

$$\lambda_-=\tfrac12(4.102\times10^{13})^2(4.075\times10^{-24})^2\ \mathrm{J}=87.2\ \mathrm{meV}.$$

The neutral curvature gives $\lambda_0=87.2\,(30/27)^2=107.7$ meV. The Huang–Rhys factors are $S_-=3.23$ and $S_0=3.59$. The levels are

$$\mu_{cap}=1.800+0.087=1.887\ \mathrm{eV},\qquad \mu_{rem}=1.800-0.108=1.692\ \mathrm{eV},$$

a splitting of 195 meV.

For a free electron at the conduction edge, without excitonic binding, the vertical energies are

$$E_{ion}=E_g-\mu_{rem}=E_g-\mu_{ad}+\lambda_0=0.708\ \mathrm{eV},$$

$$E_{release}=E_g-\mu_{cap}=E_g-\mu_{ad}-\lambda_-=0.513\ \mathrm{eV}.$$

The adiabatic depth, 0.600 eV, lies between them. Neither vertical energy is a thermal activation barrier for capture. A classical barrier requires the surface $E_0+E_C$ to meet $E_-$, whereas at $Q=0$ the two are still 0.513 eV apart. With the present parabolas they never meet: because the neutral one is stiffer, their separation has a minimum, $E_{release}-\lambda_-^2/(\lambda_0-\lambda_-)=0.141$ eV, at $Q=-4.26\,\Delta Q$. So large a displacement is far outside the range where the harmonic form can be trusted, so the parabolas do not decide whether there is a capture barrier. The Morse curves introduced in the last section, for a bond that stretches on charging, do cross, near $Q=-1.7\,\Delta Q$. A barrier must therefore be sought on surfaces calculated over the whole range where they approach each other.

## Vibrations and temperature

Now let the nuclei move quantum mechanically in the single coordinate $Q$, with an electronic transition amplitude independent of $Q$. Let $H_0$ and $H_-$ be the vibrational Hamiltonians including the electronic energies, with the transferred electron's reference $E_V$ subtracted from $H_-$. A transition from neutral state $|i\rangle$ to negative state $|f\rangle$ has weight $|\langle f|i\rangle|^2$. Completeness of the final states gives

$$\sum_f|\langle f|i\rangle|^2(E_f-E_i)=\langle i|H_--H_0|i\rangle=\langle i|V|i\rangle .$$

The kinetic energies cancel, leaving

$$V(Q)=\mu_{ad}+\tfrac12\Omega_-^2(Q-\Delta Q)^2-\tfrac12\Omega_0^2Q^2
=\mu_{cap}-\Omega_-^2\Delta Q\,Q+\tfrac12\kappa Q^2,$$

with $\kappa=\Omega_-^2-\Omega_0^2$. In thermal equilibrium half the oscillator energy is potential, so $\tfrac12\Omega_0^2\langle Q^2\rangle=\tfrac14\hbar\Omega_0\coth(\hbar\Omega_0/2kT)$. Hence

$$\sigma_0^2=\langle Q^2\rangle=\frac{\hbar}{2\Omega_0}\coth\frac{\hbar\Omega_0}{2kT},\qquad
\langle\mu_{cap}\rangle=\mu_{ad}+\lambda_-+\tfrac12\kappa\sigma_0^2,$$

since $\langle Q\rangle=0$. For the second moment, $(H_--E_i)|i\rangle=V|i\rangle$, and the squared norm of this vector is $\langle i|V^2|i\rangle$. The thermal distribution of $Q$ is Gaussian, with $\langle Q^3\rangle=0$ and $\langle Q^4\rangle=3\sigma_0^4$. The variance is therefore

$$w_{cap}^2=\Omega_-^4\Delta Q^2\sigma_0^2+\tfrac14\kappa^2(3-1)\sigma_0^4
=\Omega_-^4\Delta Q^2\sigma_0^2+\tfrac12\kappa^2\sigma_0^4 .$$

For removal, put $x=Q-\Delta Q$. Then $V=\mu_{rem}-\Omega_0^2\Delta Q\,x+\tfrac12\kappa x^2$, and the average runs over the negative oscillator:

$$\langle\mu_{rem}\rangle=\mu_{rem}+\tfrac12\kappa\sigma_-^2,\qquad
w_{rem}^2=\Omega_0^4\Delta Q^2\sigma_-^2+\tfrac12\kappa^2\sigma_-^4,$$

where $\sigma_-^2$ is $\sigma_0^2$ with $\Omega_0$ replaced by $\Omega_-$.

At 300 K the means are 1.884 eV for capture and 1.689 eV for removal, each about 3 meV below its static value because the negative state is softer. The rms widths are much larger, 64 and 87 meV. Diagonalizing both vibrational Hamiltonians on a grid and summing over all transitions reproduces these means and widths within $10^{-6}$ eV. A single vertical level is thus the centre of a broad distribution.

The same change of frequency shifts the equilibrium level, now through the free energy. An oscillator has free energy $E_i(R_i)+kT\ln[2\sinh(\hbar\Omega_i/2kT)]$, so subtraction gives

$$\mu_{ad}(T)=\mu_{ad}+kT\ln\frac{\sinh(\hbar\Omega_-/2kT)}{\sinh(\hbar\Omega_0/2kT)} .$$

As $T\to0$ the shift becomes $\tfrac12\hbar(\Omega_--\Omega_0)=-1.5$ meV; at 300 K it is $-3.0$ meV. These numbers describe one mode. A complete calculation sums over every mode whose frequency changes, including modes that are not displaced.

Spin adds a counting term. If $g_i$ is the spin degeneracy, equal populations occur at $\mu_{ad}(T)-kT\ln(g_-/g_0)$. For a neutral singlet and a negative doublet this lowers the half-filling point by 17.9 meV at 300 K, without changing the static energies.

## What a periodic charged cell misses

A charged cell has a spurious electrostatic energy. Let $C$ be the correction to be added to the capture level, with ions clamped and potential alignment included. The correction for the relaxed state differs, because long-range ionic polarization is itself a displaced oscillator.

Consider a thin free sheet with in-plane polarization. At wavevector $q$, the potential of a charged sheet decays as $e^{-q|z|}$. The jump of its slope gives $2q\phi=\sigma/\epsilon_0$, where $\sigma$ is the total charge density. A sheet of polarizability $2\epsilon_0r$ has induced charge $-2\epsilon_0rq^2\phi$. Adding this to the defect charge and solving for $\phi$ gives the interaction

$$W(q)=\frac{e^2}{2\epsilon_0q(1+rq)} .$$

Let $r=r_\infty$ for clamped ions and $r_s$ for relaxed ions. The slow bound charge $p$ has elastic cost $\tfrac12Bp^2$, with $B=e^2/[2\epsilon_0(r_s-r_\infty)q^2]$. For defect charge $\rho$, in units of $e$, the two surfaces are

$$E_-=\tfrac12W_\infty(\rho+p)^2+\tfrac12Bp^2,\qquad E_0=\tfrac12W_\infty p^2+\tfrac12Bp^2 .$$

The first has its minimum at $p_*=-W_\infty\rho/(W_\infty+B)$; the second has its minimum at zero. Their curvatures are equal, so both relaxation energies are

$$\tfrac12(W_\infty+B)p_*^2=\frac{W_\infty^2\rho^2}{2(W_\infty+B)}=\tfrac12\rho^2(W_\infty-W_s),\qquad
\frac1{W_s}=\frac1{W_\infty}+\frac1B .$$

Inserting $B$ shows that $W_s$ is the sheet interaction with $r=r_s$. The difference is finite at $q=0$:

$$D(q)=W_\infty-W_s=\frac{e^2(r_s-r_\infty)}{2\epsilon_0(1+r_\infty q)(1+r_sq)} .$$

An isolated defect and a periodic cell of area $A$ then have

$$\lambda_{iso}=\frac12\int\frac{d^2q}{(2\pi)^2}|\rho(q)|^2D(q),\qquad
\lambda_{cell}=\frac1{2A}\sum_{G\ne0}|\rho(G)|^2D(G).$$

The term $G=0$ is absent because a uniform in-plane potential exerts no in-plane force. The vacuum is assumed thick enough to decouple repeated sheets at $G\ne0$. Let $\delta\lambda=\lambda_{iso}-\lambda_{cell}$. If this polarization adds independently to the local relaxation, both offsets need $+\delta\lambda$. Since capture at the neutral geometry needs $C$, subtracting the corrected offsets in turn gives the additions

$$\mu_{cap}:\ C,\qquad \mu_{ad}:\ C-\delta\lambda,\qquad \mu_{rem}:\ C-2\delta\lambda .$$

If the adiabatic level has already been corrected with relaxed-ion screening in this model, that correction is $C-\delta\lambda$, and $\delta\lambda$ must not be subtracted again.

For cells much wider than the sheet lengths and the defect charge, the sum including $G=0$ approaches the integral, so the missing part approaches the omitted term:

$$\delta\lambda\to\frac{D(0)}{2A}=\frac{e^2(r_s-r_\infty)}{4\epsilon_0A} .$$

In a test with $r_\infty=0.5$ nm, $r_s=0.6$ nm and a Gaussian charge of width 1 nm, explicit sums over hexagonal cells deviate from this law by 1.67% at side 100 nm and 0.84% at 200 nm.

For the channel, take rough sheet lengths of 4.00 nm and 4.05 nm, a charge width of 0.20 nm and a lattice constant of 0.318 nm. The isolated polarization energy is 4.2 meV. A $6\times6$ cell misses 3.1 meV of it and a $12\times12$ cell 2.0 meV. These cells are narrower than the sheet lengths, so the wide-cell law does not apply. For these inputs $\delta\lambda$ is small beside the local offsets; $C$ is a separate quantity and is not estimated here.

## Oxide support, anharmonicity and real traps

Let the sheet lie at height $h$ above a thick oxide of relative permittivity $k_{ox}$. At the surface, an incident potential of amplitude $a$ and a reflected one of amplitude $b$ obey $a+b=t$ and $a-b=k_{ox}t$, with $t$ the transmitted amplitude. Thus $b/a=-(k_{ox}-1)/(k_{ox}+1)$. The return path supplies $e^{-2qh}$, and the sheet screens as before:

$$W=\frac{e^2g}{2\epsilon_0q(1+r_\infty qg)},\qquad g=1-\frac{k_{ox}-1}{k_{ox}+1}e^{-2qh}.$$

The slow oxide polarization is also a linear oscillator, so it adds half the integrated difference between fast and static interactions to each offset. With $h=0.50$ nm, and rough SiO2 permittivities of 2.1 (fast) and 3.9 (static), the addition is 37 meV. The splitting rises from 195 to 269 meV, or by 38%. With $\mu_{ad}$ held at 1.80 eV, capture moves to 1.924 eV and removal to 1.655 eV. These figures treat the channel as a sheet without thickness. A layer about 0.6 nm thick, with the charge in its middle and the same in-plane screening, gives a larger addition that depends on its out-of-plane permittivity: about 38 meV for a value of 1, 43 meV for 3 and 45 meV for 6 or more. The thin-sheet value also depends on the height, from 42 meV at $h=0.35$ nm to 33 meV at $h=0.70$ nm. These estimates apply when the transfer is fast compared with the oxide's ionic response, and they are shifts of the mean of the transition distribution. The polar modes of SiO2 lie at roughly 60 to 140 meV, above the defect mode. If one such mode carries the 37 meV, its Huang–Rhys factor is only 0.6 to 0.3, and about 50 to 80% of the weight at 300 K excites no oxide phonon. The shift of the mean is then carried by sidebands, and the line is not displaced rigidly.

Anharmonicity acts differently. Replace each parabola by a Morse curve of depth $U$ and equal curvature, $a_i=\Omega_i/\sqrt{2U}$, and suppose that charging stretches the bond. Capture then leaves the negative state compressed, while removal leaves the neutral state stretched:

$$\lambda_-^M=U(e^{a_-\Delta Q}-1)^2,\qquad \lambda_0^M=U(1-e^{-a_0\Delta Q})^2 .$$

To leading order the relative changes are $+a_-\Delta Q$ and $-a_0\Delta Q$. For $U=3.0$ eV the offsets become 103.7 and 89.3 meV, instead of 87.2 and 107.7 meV. Their order is reversed, although their sum changes by less than 2 meV. This small change is a near-cancellation that relies on equal depths. Lowering the depth of the negative state to 1.5 eV changes the sum by $+6$ meV, and lowering that of the neutral state to 2 eV changes it by $-5$ meV; the order stays reversed in both cases. For a bond that stretches on charging, the harmonic splitting is thus more robust here than the statement of which offset is larger. If charging shortens the bond instead, the signs in both exponents change: the order is kept, and the sum rises by 9 meV.

For the inputs used here, the supporting oxide changes the splitting more than the Morse anharmonicity or the missing sheet polarization does. The surroundings also change the band gap and the adiabatic level, which were held fixed above. The gap used here is a rough input. It must be determined for the actual surroundings, and $\Delta Q$ and the phonon energies must be calculated for the actual defect. Because $\lambda_i$ grows as $\Delta Q^2$, doubling the displacement at fixed frequencies would quadruple both harmonic offsets. A defect with an orbitally degenerate charge state needs a Jahn–Teller treatment, because a single parabola does not describe its coupled surfaces. The remaining values are collected in the numerical output below.

## Calculated quantities

```
Vacancy model, harmonic error, larger step: 1.12 %
Vacancy model, harmonic error, half step: 0.58 %
Vacancy model, error with swapped curvature: 42.0 %
Band gap (input): 2.40 eV
Adiabatic level above valence edge (input): 1.80 eV
Temperature (input): 300 K
Phonon energy, neutral (input): 30.0 meV
Phonon energy, negative (input): 27.0 meV
Displacement dQ (input): 0.10 u^(1/2) nm
Displacement dQ in SI: 4.0750e-24 kg^(1/2) m
Angular frequency, neutral: 4.5578e+13 rad/s
Angular frequency, negative: 4.1020e+13 rad/s
Offset lam_neg (capture): 87.2 meV
Offset lam_neu (removal): 107.7 meV
Huang-Rhys factor, negative: 3.23 (no unit)
Huang-Rhys factor, neutral: 3.59 (no unit)
Vertical capture level: 1.8872 eV
Vertical removal level: 1.6923 eV
Splitting of vertical levels: 194.8 meV
Adiabatic depth below conduction edge: 0.6000 eV
Vertical ionization to conduction edge: 0.7077 eV
Vertical release on capture from edge: 0.5128 eV
Thermal energy kT: 25.85 meV
Mean capture level at T, formula: 1.88447 eV
Mean capture level at T, grid: 1.88447 eV
Mean removal level at T, formula: 1.68905 eV
Mean removal level at T, grid: 1.68905 eV
Capture rms width at T: 63.8 meV
Removal rms width at T: 86.6 meV
Zero-point shift of adiabatic level: -1.50 meV
Vibrational free-energy shift at T: -2.99 meV
Spin-degeneracy scale kT ln 2: 17.9 meV
Morse depth (input): 3.0 eV
Morse capture offset, compressed: 103.7 meV
Morse removal offset, stretched: 89.3 meV
Lattice constant (input): 0.318 nm
Sheet length, clamped ions (input): 4.00 nm
Sheet length, relaxed ions (input): 4.05 nm
Gaussian defect-charge width (input): 0.20 nm
Sheet polarization energy, isolated: 4.15 meV
Missing in 6x6 cell: 3.09 meV
Missing in 12x12 cell: 2.01 meV
Wide-cell law, deviation at 100 nm: 1.67 %
Wide-cell law, deviation at 200 nm: 0.84 %
Sheet height above oxide (input): 0.50 nm
Oxide permittivity, fast (input): 2.1 (relative)
Oxide permittivity, static (input): 3.9 (relative)
Oxide addition to each offset: 37.2 meV
Splitting with oxide response: 269.3 meV
```
